# Cubic Rashba Coupling of Heavy Holes in a Biased (001) Well

## An isotropic valence band

Consider holes in a quantum well whose normal $z$ is [001], with an electric field along $z$. Suppose first that the bulk valence band is isotropic. The well is then unchanged by a rotation about $z$, provided that the in-plane wave vector and the angular momentum $J=3/2$ are rotated together. Let $H_{+-}(\mathbf k)$ couple the heavy-hole states $J_z=+3/2$ and $J_z=-3/2$ of the lowest subband. A rotation by $\varphi$ multiplies it by $e^{-3i\varphi}$, because the two states differ by three units of angular momentum. With $k_\pm=k_x\pm ik_y$, its lowest power is therefore
$$H_{+-}\propto k_-^3. \tag{1}$$
The direction of the effective magnetic field turns three times while $\mathbf k$ turns once.

With cubic warping, the four-band Hamiltonian used below still keeps the rotation by $\pi/2$, for which the required factor is $e^{-3i\pi/2}=i$. Both $k_-^3$ and $k_+$ acquire this factor. Warping of the valence band can thus add a term $k^2k_+$, with $k^2=k_x^2+k_y^2$, whose winding is one in the opposite sense. The four-band Hamiltonian fixes both coefficients.

## Couplings in the four-band Hamiltonian

Count hole energies as positive, write $b=\hbar^2/2m_0$ and $\{A,B\}=(AB+BA)/2$, and take the Luttinger parameters constant in space:
$$H=b\Big[(\gamma_1+\tfrac52\gamma_2)\mathbf k^2-2\gamma_2\sum_i k_i^2J_i^2-4\gamma_3\sum_{i<j}k_ik_j\{J_i,J_j\}\Big]+V(z). \tag{2}$$
Here $\mathbf k^2$ includes $k_z^2$, and $k_z=-i\partial_z$. The potential $V$ contains the confinement and $-eFz$, so a positive field pushes holes towards $+z$. Strain may raise the light-hole edge by $D$.

At $k=0$ the states do not mix. Since $J_z^2=9/4$ or $1/4$, the coefficients of $bk_z^2$ are
$$\mu_h=\gamma_1-2\gamma_2,\qquad \mu_l=\gamma_1+2\gamma_2. \tag{3}$$
We assume $\gamma_2>0$ and $\mu_h>0$, so the lowest subband is heavy.

For the terms linear in $k$, use $k_xJ_x+k_yJ_y=(k_-J_++k_+J_-)/2$. Between $m$ and $m+1$, symmetrization with $J_z$ gives the factor $m+\frac12$. This factor is $1,0,-1$ for $m=\frac12,-\frac12,-\frac32$, and the outer elements of $J_+$ are $\sqrt3$. Therefore
$$\langle\tfrac32|H|\tfrac12\rangle=-2\sqrt3\,b\gamma_3k_-k_z,\quad
\langle-\tfrac12|H|-\tfrac32\rangle=+2\sqrt3\,b\gamma_3k_-k_z,\quad
\langle\tfrac12|H|-\tfrac12\rangle=0. \tag{4}$$

For steps of two units, the relevant part of $J_x^2$ is $J_+^2/4$, that of $J_y^2$ is $-J_+^2/4$, and that of $\{J_x,J_y\}$ is $J_+^2/4i$. Both elements of $J_+^2$ equal $2\sqrt3$. Hence $\langle\frac32|H|-\frac12\rangle=\langle\frac12|H|-\frac32\rangle=bR$, where
$$R=-\sqrt3\big[\gamma_2(k_x^2-k_y^2)-2i\gamma_3k_xk_y\big].$$
Substituting $k_x^2-k_y^2=(k_+^2+k_-^2)/2$ and $2ik_xk_y=(k_+^2-k_-^2)/2$ gives
$$R=-\frac{\sqrt3}{2}\big[(\gamma_2+\gamma_3)k_-^2+(\gamma_2-\gamma_3)k_+^2\big]. \tag{5}$$

## The effective coupling at third order

The linear couplings (4) act within the pair $\{\frac32,\frac12\}$ or within $\{-\frac12,-\frac32\}$. Crossing between the pairs requires $R$, which is already quadratic in $k$. One $R$ alone does not join $+\frac32$ to $-\frac32$, so one linear coupling must accompany it. This combination gives the complete $k^3$ term of the model; there is no term linear in $k$.

Let $h(z)$ be the real heavy-hole envelope with energy $E$, and let $l$ label real light-hole envelopes of energy $E_l'$. The two heavy-hole states are degenerate at $k=0$, so second-order perturbation theory gives
$$\begin{aligned}
H_{+-}=\sum_l\frac{b^2}{E-E_l'}\big[&-2\sqrt3\gamma_3k_-R\,\langle h|k_z|l\rangle\langle l|h\rangle\\
&+2\sqrt3\gamma_3k_-R\,\langle h|l\rangle\langle l|k_z|h\rangle\big]. 
\end{aligned}\tag{6}$$
For real envelopes $\langle l|k_z|h\rangle=-\langle h|k_z|l\rangle$. The sign change in (4) and this antisymmetry make the two paths add. Define
$$\Lambda=\sum_l\frac{\langle h|\partial_z|l\rangle\langle l|h\rangle}{E-E_l'}=\langle h|\partial_z(E-H_l)^{-1}|h\rangle, \tag{7}$$
where $H_l$ is the light-hole Hamiltonian at $k=0$. Since $k_z=-i\partial_z$, equation (6) becomes $H_{+-}=4\sqrt3\,i\,b^2\gamma_3\Lambda k_-R$. Insert (5) and use $k_-k_+^2=k^2k_+$:
$$H_{+-}=-ia_3k_-^3+ia_1k^2k_+, \tag{8}$$
$$a_3=\beta(\gamma_2+\gamma_3),\qquad a_1=\beta(\gamma_3-\gamma_2),\qquad \beta=6b^2\gamma_3\Lambda. \tag{9}$$
The two coefficients are thus $\gamma_3\pm\gamma_2$ times a common factor $\beta$. That factor contains another $\gamma_3$ and, through $\Lambda$, the subband masses. Equation (7) holds for any profile with constant Luttinger parameters.

Write the spin-dependent Hamiltonian as $\frac12\boldsymbol\Omega\cdot\boldsymbol\sigma$ in the basis $(+\frac32,-\frac32)$. Then $\Omega_x+i\Omega_y=2H_{+-}^*$, or
$$\Omega_x+i\Omega_y=2i\,(a_3k_+^3-a_1k^2k_-). \tag{10}$$
The separate fields wind by $+3$ and $-1$. Their sum winds by $+3$ when $|a_3|>|a_1|$; since $a_3^2-a_1^2=4\beta^2\gamma_2\gamma_3$, this holds for positive $\gamma_2,\gamma_3$ and nonzero $\beta$.

The splitting is $2|H_{+-}|$. With $\theta$ measured from [100],
$$\Delta_s=2k^3\sqrt{a_3^2+a_1^2-2a_3a_1\cos4\theta}. \tag{11}$$
Along [100] this is $2k^3|a_3-a_1|=4|\beta|\gamma_2k^3$. Along [110] it is $2k^3|a_3+a_1|=4|\beta|\gamma_3k^3$. The [110] splitting is thus $\gamma_3/\gamma_2$ times the [100] splitting. For $\gamma_2=\gamma_3$ the winding-one term vanishes, as the isotropic argument requires. The formal choice $\gamma_3=-\gamma_2$ removes the winding-three term instead.

## Hard walls

In a symmetric well without bias, $\Lambda=0$: the resolvent preserves parity and $\partial_z$ reverses it. Now take hard walls a distance $L$ apart, place $z=0$ at the centre, and expand to first order in $F$. Without strain the lowest levels are
$$E_h=\frac{b\pi^2\mu_h}{L^2},\qquad E_l=\frac{b\pi^2\mu_l}{L^2},\qquad \Delta_0=E_l-E_h. \tag{12}$$
Level $n$ lies at $n^2E_h$ for heavy holes and at $n^2E_l+D$ for light holes. Both have the same sine envelopes $\phi_n$.

Let $z_n=\langle\phi_n|z|\phi_1\rangle$ and $d_n=\langle\phi_1|\partial_z|\phi_n\rangle$; they are nonzero for even $n$. Direct integration gives
$$d_n=\frac{2n}{L}\int_0^\pi\sin u\cos nu\,du=-\frac{4n}{L(n^2-1)}.$$
The commutator $[-\partial_z^2,z]=-2\partial_z$, taken between $\phi_1$ and $\phi_n$, gives $(1-n^2)\pi^2z_n/L^2=-2d_n$. Thus
$$z_nd_n=\frac{2L^2d_n^2}{\pi^2(n^2-1)}=\frac{32n^2}{\pi^2(n^2-1)^3}. \tag{13}$$

Set $A_n=E_h(1-n^2)$, $B_n=E_h-n^2E_l-D$ and $G=\Delta_0+D$. The first-order envelope is $h=\phi_1-eF\sum_n(z_n/A_n)\phi_n$, and $E$ has no first-order shift. Equation (7) changes through its ket, its bra and its resolvent, in this order:
$$\Lambda=-eF\sum_n z_nd_n\left[\frac1{A_nB_n}+\frac1{GA_n}-\frac1{GB_n}\right]. \tag{14}$$
The second term carries a plus sign because the minus sign in $\langle\phi_n|\partial_z|\phi_1\rangle=-d_n$ cancels that of the resolvent element $-1/G$. The bracket equals $(G+B_n-A_n)/(GA_nB_n)$. Since $B_n-A_n=-n^2\Delta_0-D$, its numerator is $(1-n^2)\Delta_0$, and the factor $1-n^2$ cancels against $A_n$:
$$\Lambda=eF\,\frac{\Delta_0}{\Delta_0+D}\sum_{n\ \mathrm{even}}\frac{z_nd_n}{E_h(n^2E_l+D-E_h)}. \tag{15}$$
With (13) and $r=(E_h-D)/E_l$,
$$\Lambda=\frac{32\,eF}{\pi^2E_hE_l}\frac{\Delta_0}{\Delta_0+D}S(r),\qquad
S(r)=\sum_{n\ \mathrm{even}}\frac{n^2}{(n^2-1)^3(n^2-r)}. \tag{16}$$

The sum has a closed form. Partial fractions in $n^2$ give
$$\begin{aligned}
S={}&\frac{S_3}{1-r}-\frac{rS_2}{(1-r)^2}+\frac{r[S_1-T(r)]}{(1-r)^3},\\
T(r)={}&\sum_{n\ \mathrm{even}}\frac1{n^2-r}=\frac1{2r}-\frac{\pi}{4\sqrt r}\cot\frac{\pi\sqrt r}{2},
\end{aligned}\tag{17}$$
where $S_j=\sum_{n\,\rm even}(n^2-1)^{-j}$. Evaluating $T$, $T'$ and $T''/2$ at $r=1$ gives
$$S_1=\tfrac12,\qquad S_2=\frac{\pi^2-8}{16},\qquad S_3=\frac{32-3\pi^2}{64}.$$
For negative $r$ the cotangent continues to a hyperbolic one.

Two limits show the role of strain. For $D=0$, $r=\mu_h/\mu_l$ does not depend on $L$, so $\beta\propto FL^4$. For $D$ much larger than the confinement energies, $S\to(E_l/D)(S_2+S_3)=\pi^2E_l/64D$, and
$$\Lambda\to\frac{eF\Delta_0}{2E_hD^2}=\frac{2\gamma_2}{\mu_h}\frac{eF}{D^2}. \tag{18}$$
The width has dropped out. The coupling weakens because the light-hole states are far away.

## Why the profile matters

Equation (16) belongs to hard walls. A parabolic well gives a very different answer. If $V=cz^2-eFz$ acts on both kinds of hole, completing the square moves both sets of envelopes by $eF/2c$. About the new centre parity is restored, and $\Lambda=0$. A field is therefore not sufficient: heavy and light envelopes must respond differently.

A finite barrier can be understood when the masses differ little and $D=0$. Let $K=b\mu_hk_z^2$ be the heavy-hole kinetic energy and $H_l=H_h+\eta K$, with small $\eta$. Solve $(E-H_l)\chi=h$ with $\chi=ch/\eta+\chi_0$. At order $\eta^0$,
$$(E-H_h)\chi_0-cKh=h.$$
Projection on $h$ gives $c=-1/\langle K\rangle$. The term $ch/\eta$ does not contribute to $\Lambda$, since $\langle h|\partial_z|h\rangle=0$. From $[H_h,z]=-2b\mu_h\partial_z$ follows $\partial_zh=(E-H_h)zh/(2b\mu_h)$. Hence
$$\Lambda\to-\langle\partial_zh|\chi_0\rangle=\frac{\langle zK\rangle-\langle z\rangle\langle K\rangle}{2b\mu_h\langle K\rangle}
=\frac{\langle z\rangle\langle V\rangle-\langle zV\rangle}{2b\mu_h\langle K\rangle}, \tag{19}$$
where the last step uses $Kh=(E-V)h$.

For a barrier of height $V_B$ the numerator is
$$eF\big(\langle z^2\rangle-\langle z\rangle^2\big)-V_B\big(\langle z\rangle_{\rm out}-\langle z\rangle P_{\rm out}\big). \tag{20}$$
Here $P_{\rm out}$ is the probability in the barriers and $\langle z\rangle_{\rm out}$ is the integral of $zh^2$ over them. The first term is the direct effect of the field. The second comes from leakage, which is stronger on the side towards which holes are pushed.

Leakage disappears slowly as the barrier rises. Let $\kappa=\sqrt{V_B/b\mu_h}$ be the decay constant for a high barrier. A tail attached to an envelope of slope $h'$ carries probability $h'^2/2\kappa^3$. Multiplied by $V_B=b\mu_h\kappa^2$, this leaves a contribution of order $1/\kappa$. The direct field term also changes at order $1/\kappa$, because the envelope spreads slightly into the barriers. The denominator $\langle K\rangle$ of (19) falls at the same order. Relative to the hard-wall value, and in units of $1/\kappa L$, the variance contributes about $+4$, the leakage about $-6.3$ and $1/\langle K\rangle$ about $+6$. These do not cancel, so the approach to hard walls goes as $V_B^{-1/2}$. In this limit the sum is about $+3.7$: the numerator falls, but $\Lambda$ approaches its hard-wall value from above. The strained well below approaches it from below.

## A strained germanium well

Take rough values in the regime of a strained Ge well between SiGe barriers: $\gamma_1,\gamma_2,\gamma_3=13.4,4.2,5.7$, $L=12$ nm, $D=40$ meV and $F=0.02$ MV/cm, so that $eF=2$ meV/nm. With $b=38.10$ meV nm², hard walls give
$$E_h=\frac{38.10\,\pi^2}{144}\times5.0=13.06\ \text{meV},\qquad E_l=56.93\ \text{meV}.$$
Thus $\Delta_0=43.87$ meV, $\Delta_0+D=83.87$ meV and $r=-0.473$. The sum is $S=0.03343$, of which the term $n=2$ supplies 99%. Equation (16) gives
$$\Lambda=\frac{32\times2}{\pi^2\times13.06\times56.93}\times\frac{43.87}{83.87}\times0.03343
=1.53\times10^{-4}\ \text{meV}^{-1}\text{nm}^{-1}.$$
Then $\beta=6\times5.7\times38.10^2\,\Lambda=7.57$ meV nm³, so
$$a_3=9.9\beta=75.0\ \text{meV nm}^3,\qquad a_1=1.5\beta=11.4\ \text{meV nm}^3.$$

For $5\times10^{10}$ holes per cm², the spin-degenerate Fermi wave number is $k_F=\sqrt{2\pi\times5\times10^{-4}}=0.0560$ nm⁻¹. The cubic splittings are $4\beta\gamma_2k_F^3=22.4$ µeV along [100] and $4\beta\gamma_3k_F^3=30.4$ µeV along [110]. Diagonalizing the full four-band well in a basis of sine functions gives 22.7 and 30.7 µeV. The agreement contains a small compensation: the nonlinear field response lowers $\Lambda$ by 1.9%, so the higher powers of $k$ must raise the splitting by about 3%.

Now replace the hard walls by barriers of 120 meV, also a rough value, and keep everything else fixed. The strain offset acts inside the well. The Hamiltonian was diagonalized with piecewise polynomials, and the lowest pair was reduced to a $2\times2$ pseudospin Hamiltonian at small $k$. The result is
$$a_3=-7.4\ \text{meV nm}^3,\qquad a_1=-1.1\ \text{meV nm}^3.$$
The magnitude has fallen tenfold and the sign has reversed, while $a_1/a_3=0.15$ is unchanged, as (9) requires. These values are for outer barriers about 15 nm thick; doubling the thickness moves $a_3$ by 0.06 meV nm³, to $-7.46$. The four-band splittings at $k_F$ are 1.9 µeV along [100] and 2.6 µeV along [110]. The cubic law (11) alone gives 2.2 and 3.0 µeV, so here the higher powers of $k$ lower the splitting by about 14%.

The limit (19) does not by itself explain this fall. For nearly equal masses with $\mu_h\simeq5$, no strain and the same barrier, leakage reduces the numerator (20) to 0.46 of its direct field term. But the softer confinement also raises the variance of $z$ from 4.7 to 7.1 nm² and lowers $\langle K\rangle$ from 13.1 to 7.3 meV, so the direct part of $\Lambda$ is 2.7 times its hard-wall value. The two factors together give about 1.2, which is no fall at all. The strain offset makes the difference. With the actual masses and a weak field, the ratio of $\Lambda$ to its hard-wall value is 0.94 without strain, 0.53 for $D=10$ meV and $-0.07$ for $D=40$ meV. If the 40 meV offset extended into the barriers as well, the ratio would be 0.40. The reversal found here thus depends on an offset confined to the well, which lowers the barrier seen by light holes.

At one tenth of the field, $\Lambda$ divided by its hard-wall value depends on barrier height as follows.

| $V_B$ (eV) | ratio |
|---|---|
| 0.12 | −0.07 |
| 0.5 | 0.70 |
| 2 | 0.88 |
| 10 | 0.95 |

The higher barriers are mathematical steps towards the hard-wall limit, not materials. Between 250 and 1000 eV the remaining deviation falls by a factor 1.97, close to the factor 2 expected from $V_B^{-1/2}$.

The near-cancellation also narrows the range of linear response. At 0.12 eV the ratio is $-0.07$ at the weak field but $-7.4/75.0=-0.10$ at 0.02 MV/cm. This shift is 3% of the hard-wall value, similar in size to the 1.9% nonlinearity found there, but it is a large part of the small remainder.

For a real Ge/SiGe well, the hard-wall amplitude is therefore not an estimate. The finite-barrier amplitude is not a firm prediction either, because small omitted effects can compete with what survives the cancellation. Even its sign is delicate: raising the barrier from 120 to 150 meV changes $a_3$ from $-7$ to about $+9$ meV nm³. The holes' own charge changes the field by about 0.006 MV/cm from one side of the hole layer to the other, for a relative permittivity of 16. This change is more than a quarter of the applied field. Real wells also have Luttinger parameters that change at the interfaces, heavy–light mixing at the interfaces, and direct dipole coupling to remote bands. These are not included in the amplitudes above, and the heavy–light mixing can add terms linear in $k$.

The split-off band shows how fragile the remainder is. Between hard walls, a split-off band 290 meV away changes $a_3$ by only 0.3% and $a_1$ by 0.9%. With the 120 meV barriers, it changes $a_3$ from $-7.4$ to about $-4.2$ meV nm³ and $a_1$ from $-1.1$ to about $-2.1$ meV nm³, so even their ratio departs from (9). These figures take the same 290 meV in well and barriers; with 240 meV in the barriers, $a_3$ is about $-2.1$ and $a_1$ about $-1.9$ meV nm³. Strain matters in both cases: between hard walls, removing the strain offset raises $a_3$ to 170 meV nm³. At 0.1 K the thermal energy is 8.6 µeV, below the hard-wall splittings but above those with the 120 meV barrier. Escape through a thick barrier is strongly suppressed: with the barrier edge lowered by the field, the semiclassical factor is roughly $e^{-48}$ for the heavy mass and $e^{-23}$ for the small light-hole part present at finite $k$.

Within the constant-parameter four-band model, the ratio $(\gamma_3-\gamma_2)/(\gamma_3+\gamma_2)$ and the opposite windings are independent of the profile. The common amplitude, including its sign, requires the actual confinement.

Numbers in the example were calculated in double precision.
